# The Fowler Law for Internal Photoemission from Conserved Transverse Momentum: test program

```python
"""Internal photoemission from a metal into a semiconductor near threshold.

Result under test (zero temperature, yield per absorbed photon):
    Y = r * D**2 / (8 * EB * hv),   D = hv - PHI,   EB = EF + PHI
and for r = 1 the closed form
    Y = (sqrt(EF + hv) - sqrt(EB))**2 / (2 * hv).
EF  : Fermi energy above the metal band bottom (eV)
PHI : Schottky barrier above the Fermi level (eV)
hv  : photon energy (eV);  D : excess photon energy (eV)
r   : in-plane semiconductor mass / metal electron mass
Transverse momentum is conserved at the interface; hot electrons are
isotropic, uniform in energy, and make one attempt without loss.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import expit

# Rough typical inputs: metal contact on n-type silicon
EF, PHI = 8.0, 0.60
WAVELENGTH_NM = 1550.0
TEMPERATURE = 300.0
FIELD_MV_CM, BREAKDOWN_MV_CM = 0.02, 0.3
PERMITTIVITY = 11.7
MASS_T, MASS_L = 0.19, 0.92
LATTICE_NM, VALLEY_FRACTION = 0.543, 0.85
FILM_NM, LOSS_LENGTH_NM = 20.0, 30.0

EB = EF + PHI
KT = sc.k * TEMPERATURE / sc.e


def photon_energy(wavelength_nm):
    return sc.h * sc.c / (wavelength_nm * 1e-9) / sc.e


def integrate(func, low, high, points=None):
    return quad(func, low, high, points=points, epsabs=0,
                epsrel=1e-9, limit=400)[0]


def leading_yield(hv, r=1.0):
    return r * (hv - PHI)**2 / (8 * EB * hv)


def closed_yield(hv):
    return (np.sqrt(EF + hv) - np.sqrt(EB))**2 / (2 * hv)


def escape_fraction(energy):
    """Fraction of all directions that pass, for equal masses."""
    return 0.5 * (1 - np.sqrt(EB / energy))


def counted_yield(hv, r):
    """Count energies and directions with a real normal wave number."""
    n_energy, n_angle = 800, 8000
    initial = EF - hv + hv * (np.arange(n_energy) + 0.5) / n_energy
    theta = np.pi * (np.arange(n_angle) + 0.5) / n_angle
    hot = (initial + hv)[:, None]
    normal_energy = hot - EB - hot * np.sin(theta)**2 / r
    passes = (normal_energy > 0) & (theta < np.pi / 2)
    weight = np.sin(theta) / np.sin(theta).sum()
    return float((passes @ weight).mean())


HV = photon_energy(WAVELENGTH_NM)
D = HV - PHI

# Zero-temperature law against direct counting
count_equal = counted_yield(HV, 1.0)
count_light = counted_yield(HV, 0.4)
assert abs(count_equal / closed_yield(HV) - 1) < 5e-3
assert abs(count_equal / leading_yield(HV) - 1) < 0.02
assert abs(count_light / leading_yield(HV, 0.4) - 1) < 0.025
first_correction = closed_yield(HV) / leading_yield(HV) - 1
assert abs(first_correction + D / (2 * EB)) < (D / EB)**2


def power(func, excess):
    """Local power of func in the excess energy."""
    return np.log(func(1.02 * excess) / func(excess / 1.02)) / (
        2 * np.log(1.02))


def collected(excess):
    return integrate(escape_fraction, EB, EB + excess)


power_single = power(collected, 0.01)
assert abs(power_single - 2) < 0.005

# Fowler counting: photon energy added to the normal energy
small = 0.02
wall = EF - small
cap = integrate(lambda e: 1.5 * np.sqrt(e) / EF**1.5
                * 0.5 * (1 - np.sqrt(wall / e)), wall, EF)
assert abs(cap / (3 * small**2 / (16 * EF**2)) - 1) < 0.01
wall = EF - D
cap_example = integrate(lambda e: 1.5 * np.sqrt(e) / EF**1.5
                        * 0.5 * (1 - np.sqrt(wall / e)), wall, EF)

# Abrupt step: transmission from wave matching
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2


def step_collected(excess):
    eps = excess * nodes[:, None]
    normal = eps * nodes[None, :]**2
    k_metal, k_semi = np.sqrt(EB + normal), np.sqrt(normal)
    amplitude = 2 * k_metal / (k_metal + k_semi)
    transmission = amplitude**2 * k_semi / k_metal
    direction = 1 / (4 * np.sqrt((EB + eps) * (EB + normal)))
    jacobian = excess * 2 * eps * nodes[None, :]
    return float(weights @ (transmission * direction * jacobian) @ weights)


power_step = power(step_collected, 1e-4)
step_formula = 4 * (1e-4)**2.5 / (15 * EB**1.5)
assert abs(power_step - 2.5) < 0.01
assert abs(step_collected(1e-4) / step_formula - 1) < 0.02
step_ratio = step_collected(D) / collected(D)

# Diffuse interface: random unitary scattering between channels
rng = np.random.default_rng(7)
n_metal = 40
diffuse = {}
for n_semi in (1, 2, 4):
    size = n_metal + n_semi
    total = 0.0
    for _ in range(300):
        gauss = (rng.normal(size=(size, size))
                 + 1j * rng.normal(size=(size, size)))
        unitary = np.linalg.qr(gauss)[0]
        total += (abs(unitary[n_metal:, :n_metal])**2).sum() / n_metal
    diffuse[n_semi] = total / 300
    assert abs(diffuse[n_semi] / (n_semi / size) - 1) < 0.01


# Repeated elastic attempts with randomized direction
def repeated(attempts):
    return lambda excess: integrate(
        lambda e: -np.expm1(attempts * np.log1p(-e / (EB + e))), 0, excess)


attempt_power = {n: power(repeated(n), D) for n in (1, 40, 100000)}
assert abs(attempt_power[1] - 2) < 0.03
assert 1.1 < attempt_power[40] < 1.95
assert abs(attempt_power[100000] - 1) < 0.01


# Finite temperature
def thermal_yield(hv):
    def occupied(e):
        return expit((EF - e) / KT)
    top = EF + 40 * KT
    start = EB - hv
    inside = [EF] if start < EF else None
    gain = integrate(lambda e: occupied(e) * (1 - occupied(e + hv))
                     * escape_fraction(e + hv), start, top, inside)
    norm = integrate(lambda e: occupied(e) * (1 - occupied(e + hv)),
                     EF - hv - 40 * KT, top, [EF - hv, EF])
    return gain / norm


thermal_ratio = thermal_yield(HV) / closed_yield(HV)
thermal_formula = 1 + np.pi**2 * KT**2 / (3 * D**2)
assert abs(thermal_ratio - thermal_formula) < 3e-3
dilog = -float(mp.re(mp.polylog(2, -mp.exp(D / KT))))
assert abs(thermal_yield(HV) / (KT**2 * dilog / (4 * EB * HV)) - 1) < 0.02
threshold_yield = thermal_yield(PHI)
assert abs(threshold_yield / (np.pi**2 * KT**2 / (48 * EB * PHI)) - 1) < 0.02


# Two-point Fowler plot
def plot_barrier(yield_function):
    energies = np.array([photon_energy(1310.0), HV])
    roots = np.sqrt([yield_function(e) * e for e in energies])
    slope = (roots[0] - roots[1]) / (energies[0] - energies[1])
    return energies[1] - roots[1] / slope


barrier_cold = plot_barrier(closed_yield)
barrier_warm = plot_barrier(thermal_yield)
assert abs(barrier_cold - PHI) < 0.005
assert barrier_warm < barrier_cold

# Image force: locate the barrier top numerically, energies in eV, x in nm.
# The tunnelling factor below treats the top as an inverted parabola. It
# leaves out reflection from the rest of the image barrier, which lowers
# the yield clearly, so it is not the transmission of the real barrier.
field = FIELD_MV_CM * 0.1  # V/nm
image = sc.e / (16 * np.pi * PERMITTIVITY * sc.epsilon_0) * 1e9


def barrier_profile(x):
    return -image / x - field * x


found = minimize_scalar(lambda x: -barrier_profile(x), bounds=(0.2, 50),
                        method="bounded", options={"xatol": 1e-8})
top_position, lowering = found.x, found.fun
assert abs(lowering / (2 * np.sqrt(image * field)) - 1) < 1e-6
assert abs(top_position / np.sqrt(image / field) - 1) < 1e-4
dx = 0.01
curvature = -(barrier_profile(top_position + dx)
              + barrier_profile(top_position - dx)
              - 2 * barrier_profile(top_position)) / dx**2
assert abs(curvature / (2 * field / top_position) - 1) < 1e-3
omega = np.sqrt(curvature * sc.e * 1e18 / (MASS_T * sc.m_e))
tunnel_width = sc.hbar * omega / sc.e / (2 * np.pi)
tunnel_ratio = integrate(lambda e: (D - e) * expit(e / tunnel_width),
                         -40 * tunnel_width, D, [0.0]) / (D**2 / 2)
assert abs(tunnel_ratio - 1
           - np.pi**2 * tunnel_width**2 / (3 * D**2)) < 1e-5
lowering_ratio = ((D + lowering) / D)**2


# Free-electron densities of initial and final states as weights
def state_weight(e):
    return np.sqrt(e * (e + HV))


weighted = integrate(lambda e: state_weight(e) * escape_fraction(e + HV),
                     EB - HV, EF) / integrate(state_weight, EF - HV, EF)
weight_ratio = weighted / closed_yield(HV)

# Loss on the direct way through the film, light absorbed evenly in depth.
# Electrons reflected at the outer face are left out; they can add to the yield.
loss_factor = LOSS_LENGTH_NM / FILM_NM * (
    1 - np.exp(-FILM_NM / LOSS_LENGTH_NM))
cos_edge = np.sqrt(EB / (EF + HV))
loss_counted = integrate(
    lambda c: integrate(lambda x: np.exp(-x / (LOSS_LENGTH_NM * c)),
                        0, FILM_NM) / FILM_NM,
    cos_edge, 1) / (1 - cos_edge)
assert abs(loss_counted / loss_factor - 1) < 0.01

# Silicon valleys on a (100) face: count directions in one quadrant.
# Valley images shifted by interface reciprocal-lattice vectors are left out;
# some lie within the metal's wave number and can raise the factor severalfold.
kinetic = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18  # eV nm^2
valley_k = VALLEY_FRACTION * 2 * np.pi / LATTICE_NM
eps_test = 0.05
metal_k = np.sqrt((EB + eps_test) / kinetic)
cos_valley = np.sqrt(1 - (valley_k / metal_k)**2)
valley_factor = MASS_T + 4 * np.sqrt(MASS_L * MASS_T) / cos_valley
theta = (np.arange(2000) + 0.5) * np.pi / 4000
phi = (np.arange(1000) + 0.5) * np.pi / 2000
kx = metal_k * np.sin(theta)[:, None] * np.cos(phi)
ky = metal_k * np.sin(theta)[:, None] * np.sin(phi)
is_open = kinetic * (kx**2 + ky**2) / MASS_T < eps_test
is_open |= kinetic * ((kx - valley_k)**2 / MASS_L
                      + ky**2 / MASS_T) < eps_test
is_open |= kinetic * ((ky - valley_k)**2 / MASS_L
                      + kx**2 / MASS_T) < eps_test
solid = np.sin(theta)
open_fraction = 0.5 * (is_open.mean(axis=1) @ solid) / solid.sum()
valley_counted = open_fraction * 4 * (EB + eps_test) / eps_test
assert abs(valley_counted / valley_factor - 1) < 0.03

print(f"Fermi energy: {EF:.2f} eV")
print(f"Schottky barrier: {PHI:.2f} eV")
print(f"barrier top above band bottom: {EB:.2f} eV")
print(f"wavelength: {WAVELENGTH_NM:.0f} nm")
print(f"photon energy: {HV:.4f} eV")
print(f"excess energy: {D:.4f} eV")
angle = np.degrees(np.arccos(cos_edge))
print(f"widest escape angle: {angle:.2f} degrees")
print(f"largest escape fraction: {100*escape_fraction(EF+HV):.4f} %")
print(f"yield, quadratic law: {100*leading_yield(HV):.5f} %")
print(f"yield, closed form: {100*closed_yield(HV):.5f} %")
print(f"yield, direct count: {100*count_equal:.5f} %")
print(f"closed form / quadratic - 1: {100*first_correction:.2f} %")
print(f"yield, mass ratio 0.4, count: {100*count_light:.5f} %")
print(f"yield, mass ratio 0.4, law: {100*leading_yield(HV, 0.4):.5f} %")
print(f"responsivity (absorbed): {1000*closed_yield(HV)/HV:.4f} mA/W")
for wave in (1310.0, 1550.0, 1900.0):
    e = photon_energy(wave)
    print(f"{wave:.0f} nm: photon energy {e:.4f} eV")
    print(f"  yield 0 K {100*closed_yield(e):.5f} %, "
          f"300 K {100*thermal_yield(e):.5f} %")
print(f"power of excess, one attempt: {power_single:.4f}")
print(f"power of excess, abrupt step: {power_step:.4f}")
for n, value in attempt_power.items():
    print(f"power at example, {n} attempts: {value:.4f}")
for n, value in diffuse.items():
    print(f"diffuse transmission, {n} of {n_metal+n}: {value:.5f}")
print(f"Fowler cap fraction of electrons: {cap_example:.4e}")
print(f"thermal energy at {TEMPERATURE:.0f} K: {1000*KT:.2f} meV")
print(f"yield ratio 300 K / 0 K: {thermal_ratio:.4f}")
print(f"same ratio, formula: {thermal_formula:.4f}")
print(f"300 K yield at threshold: {100*threshold_yield:.6f} %")
print(f"Fowler-plot barrier, 0 K: {barrier_cold:.4f} eV")
print(f"Fowler-plot barrier, 300 K: {barrier_warm:.4f} eV")
print(f"field: {FIELD_MV_CM:.3f} MV/cm")
print(f"field / rough breakdown: {FIELD_MV_CM/BREAKDOWN_MV_CM:.3f}")
print(f"relative permittivity: {PERMITTIVITY:.1f}")
print(f"image-force lowering: {1000*lowering:.2f} meV")
print(f"barrier-top position: {top_position:.2f} nm")
print(f"yield factor if lowering is added: {lowering_ratio:.4f}")
print(f"tunnelling energy width: {1000*tunnel_width:.2f} meV")
print(f"yield factor, parabolic top only: {tunnel_ratio:.5f}")
print(f"yield factor, state densities: {weight_ratio:.4f}")
print(f"film: {FILM_NM:.0f} nm, loss length: {LOSS_LENGTH_NM:.0f} nm")
print(f"yield factor, film loss, direct path only: {loss_factor:.4f}")
print(f"yield factor, abrupt step: {step_ratio:.4f}")
print(f"silicon masses: {MASS_T:.2f}, {MASS_L:.2f} electron masses")
print(f"valley wave number: {valley_k:.2f} 1/nm")
print(f"metal wave number: {metal_k:.2f} 1/nm")
print(f"valley factor, centre only: {MASS_T:.2f}")
print(f"valley factor, all valleys, no lattice images: {valley_factor:.3f}")
print(f"same factor, direct count: {valley_counted:.3f}")
print("success")
```

Output:

```
Fermi energy: 8.00 eV
Schottky barrier: 0.60 eV
barrier top above band bottom: 8.60 eV
wavelength: 1550 nm
photon energy: 0.7999 eV
excess energy: 0.1999 eV
widest escape angle: 8.67 degrees
largest escape fraction: 0.5712 %
yield, quadratic law: 0.07261 %
yield, closed form: 0.07178 %
yield, direct count: 0.07177 %
closed form / quadratic - 1: -1.15 %
yield, mass ratio 0.4, count: 0.02864 %
yield, mass ratio 0.4, law: 0.02904 %
responsivity (absorbed): 0.8973 mA/W
1310 nm: photon energy 0.9464 eV
  yield 0 K 0.18070 %, 300 K 0.18389 %
1550 nm: photon energy 0.7999 eV
  yield 0 K 0.07178 %, 300 K 0.07564 %
1900 nm: photon energy 0.6525 eV
  yield 0 K 0.00613 %, 300 K 0.01061 %
power of excess, one attempt: 1.9994
power of excess, abrupt step: 2.4979
power at example, 1 attempts: 1.9848
power at example, 40 attempts: 1.7318
power at example, 100000 attempts: 1.0004
diffuse transmission, 1 of 41: 0.02436
diffuse transmission, 2 of 42: 0.04760
diffuse transmission, 4 of 44: 0.09072
Fowler cap fraction of electrons: 1.1806e-04
thermal energy at 300 K: 25.85 meV
yield ratio 300 K / 0 K: 1.0538
same ratio, formula: 1.0550
300 K yield at threshold: 0.002650 %
Fowler-plot barrier, 0 K: 0.5980 eV
Fowler-plot barrier, 300 K: 0.5894 eV
field: 0.020 MV/cm
field / rough breakdown: 0.067
relative permittivity: 11.7
image-force lowering: 15.69 meV
barrier-top position: 3.92 nm
yield factor if lowering is added: 1.1631
tunnelling energy width: 3.22 meV
yield factor, parabolic top only: 1.00085
yield factor, state densities: 1.0417
film: 20 nm, loss length: 30 nm
yield factor, film loss, direct path only: 0.7299
yield factor, abrupt step: 0.2703
silicon masses: 0.19, 0.92 electron masses
valley wave number: 9.84 1/nm
metal wave number: 15.07 1/nm
valley factor, centre only: 0.19
valley factor, all valleys, no lattice images: 2.398
same factor, direct count: 2.399
success
```
